# Shot noise of a spin-degenerate level under strong charging energy

**Question**

I am working on current noise through a quantum dot with one orbital level between two leads. The bias is large, so electrons enter from the left and leave to the right. For a level without spin and equal tunnel rates $\Gamma$ on both sides, I find a Fano factor of $1/2$.

Now I add spin. The level is spin-degenerate and the charging energy is infinite, so it never holds two electrons. My exercise says that the entry rate doubles and that the Fano factor becomes $5/9$. I have three difficulties.

1. Why does the entry rate double while the exit rate does not? The tunnel barriers are the same for both spins.
2. If I treat the spins as two parallel channels, the currents add and the noise powers add, so I get $1/2$ again. What is wrong with that?
3. How do I get from the rates to $5/9$ without simply looking up a noise formula?

I would also like to know whether the difference between $0.50$ and $0.56$ would survive in a real dot.

**Answer**

Your parallel-channel argument is correct for a level without charging energy. With strong charging energy the two spins compete for one place, and they are no longer independent. I first fix the rates, then count electrons.

**Assumptions and conventions**

Let $\Gamma_L$ and $\Gamma_R$ be the bare tunnel rates per spin through the left and right barriers. The leads are unpolarized, tunnelling conserves spin, and the rates do not depend on energy. The level lies inside the bias window, at a distance from both Fermi energies that is large compared with $k_BT$ and with the level width. Electrons then move from left to right only, within this model.

The energy needed to add a second electron must remain far above the left Fermi energy. So "infinite charging energy" is imposed first and "large bias" second. The order matters, as shown below.

I write $N$ for the number of electrons that have left through the right barrier in a time $t$, and $I$ for the magnitude of the current. The Fano factor is

$$F=\lim_{t\to\infty}\frac{\langle N^2\rangle-\langle N\rangle^2}{\langle N\rangle}.$$

The one-sided noise density at zero frequency is twice the growth rate of the charge variance, $S=2e^2\,\mathrm{var}(N)/t$. Since $I=e\langle N\rangle/t$, this is $S=2eIF$. Counting at the left barrier gives the same $F$, because the two counts differ by at most one electron, however long one waits.

**Why only the entry rate doubles**

Take the empty level first. An electron can arrive with spin up, leaving a spin-up hole in the left lead, or with spin down, leaving a spin-down hole. These final states are orthogonal, so their probabilities add, not their amplitudes. With tunnel amplitude $t_L$ and density of states per spin $\nu_L$, the golden rule gives

$$a=\sum_{\sigma=\uparrow,\downarrow}\frac{2\pi}{\hbar}|t_L|^2\nu_L=2\Gamma_L .$$

Now take the filled level. It contains one electron, of one spin. That electron can go only into lead states of its own spin, so there is one term in the sum:

$$b=\frac{2\pi}{\hbar}|t_R|^2\nu_R=\Gamma_R .$$

The barriers do treat the spins equally. The factor of two counts the final states available to the dot: two on entry, one on exit.

This can be tested without the golden rule, by diagonalizing a level coupled to a lead of discrete states. I took a bare rate of $1\ \mathrm{ns^{-1}}$ and 500 lead states per spin channel, spread over a band of half-width $D=100\ \mathrm{ns^{-1}}$ (as an angular frequency). The decay of the initial state between 0.5 and 1.5 ns gives escape rates of $2.013\ \mathrm{ns^{-1}}$ for the empty level and $1.003\ \mathrm{ns^{-1}}$ for the filled one.

The small excess comes from the finite band. At frequency $\omega$ from the band centre, a flat band shifts a level of total escape rate $\gamma$ by

$$\frac{\gamma}{2\pi}\ln\frac{D+\omega}{D-\omega}\simeq\frac{\gamma\,\omega}{\pi D}.$$

This slope multiplies the decay rate by $1/(1-\gamma/\pi D)\simeq1+\gamma/\pi D$. The relative excess is therefore about 0.6 % for $\gamma=2\ \mathrm{ns^{-1}}$ and 0.3 % for $\gamma=1\ \mathrm{ns^{-1}}$, as found.

**From three states to two**

The level is empty, filled with spin up, or filled with spin down. Call the probabilities $p_0$, $p_\uparrow$ and $p_\downarrow$. Each filled state gains at rate $\Gamma_L$ from the empty one and loses at rate $\Gamma_R$:

$$\dot p_\sigma=\Gamma_L p_0-\Gamma_R p_\sigma .$$

Add the two equations and define $p_1=p_\uparrow+p_\downarrow$. Conservation of probability gives the equation for $p_0$:

$$\dot p_1=a p_0-b p_1,\qquad \dot p_0=-a p_0+b p_1 .$$

Spin flips on the dot move probability between $p_\uparrow$ and $p_\downarrow$ and cancel in the sum, so they do not affect the result. If the exit rate depended on spin, the sum would not close in terms of $p_1$, so a polarized drain breaks the argument. A polarized source alone does not: $a$ is then the sum of two unequal entry rates.

In the steady state $ap_0=bp_1$ and $p_0+p_1=1$, hence

$$p_0=\frac{b}{a+b},\qquad p_1=\frac{a}{a+b},\qquad \frac{I}{e}=bp_1=\frac{ab}{a+b}.$$

**Counting the electrons**

The mean current does not determine the noise. For that, keep track of $N$. Let $P_0(N,t)$ and $P_1(N,t)$ be the probabilities that $N$ electrons have left and that the level is now empty or filled. An exit empties the level and raises $N$ by one, so

$$\dot P_0(N)=-aP_0(N)+bP_1(N-1),$$
$$\dot P_1(N)=aP_0(N)-bP_1(N).$$

Multiply by $e^{sN}$ and sum over $N$, with $g_j(s,t)=\sum_N e^{sN}P_j(N,t)$. In the exit term, put $N=M+1$:

$$\sum_N e^{sN}P_1(N-1)=e^{s}\sum_M e^{sM}P_1(M)=e^s g_1 .$$

The infinite set of equations has become two:

$$\dot g_0=-a g_0+b e^s g_1,\qquad \dot g_1=a g_0-b g_1 .$$

The coefficients are constant, so try $g_j\propto e^{\lambda t}$. This gives $(\lambda+a)g_0=be^sg_1$ and $(\lambda+b)g_1=ag_0$. Multiplying the two equations and cancelling $g_0g_1$ leaves

$$(\lambda+a)(\lambda+b)=ab\,e^{s}.$$

The roots are

$$\lambda_\pm=\frac{-(a+b)\pm\sqrt{(a-b)^2+4ab\,e^s}}{2}.$$

At $s=0$ the square root equals $a+b$, so $\lambda_+=0$ and $\lambda_-=-(a+b)$. The upper root wins at long times. With a prefactor $C(s)$ that depends on the initial state,

$$\ln\langle e^{sN}\rangle=\ln(g_0+g_1)\to\lambda_+(s)\,t+\ln C(s).$$

The first and second derivatives of the left side at $s=0$ are the mean and the variance of $N$. The prefactor adds only constants, which drop out when we divide by $t$. Therefore

$$\frac{\langle N\rangle}{t}\to\lambda'(0),\qquad \frac{\mathrm{var}(N)}{t}\to\lambda''(0),\qquad F=\frac{\lambda''(0)}{\lambda'(0)},$$

where $\lambda$ now means $\lambda_+$. It is easier to differentiate the quadratic equation than its root. Expanded, the equation reads

$$\lambda^2+(a+b)\lambda=ab(e^s-1).$$

One derivative gives $2\lambda\lambda'+(a+b)\lambda'=abe^s$. A second gives

$$2\lambda'^2+2\lambda\lambda''+(a+b)\lambda''=ab\,e^s .$$

Set $s=0$ and $\lambda=0$. The first equation becomes $\lambda'=ab/(a+b)$, which is the current found above. The second becomes

$$\lambda''=\frac{ab}{a+b}-\frac{2\lambda'^2}{a+b}=\lambda'-\frac{2\lambda'^2}{a+b}.$$

Dividing by $\lambda'$,

$$F=1-\frac{2\lambda'}{a+b}=1-\frac{2ab}{(a+b)^2}=\frac{a^2+b^2}{(a+b)^2}.$$

With $a=2\Gamma_L$ and $b=\Gamma_R$,

$$F=\frac{4\Gamma_L^2+\Gamma_R^2}{(2\Gamma_L+\Gamma_R)^2}.$$

For $\Gamma_L=\Gamma_R=\Gamma$ this is

$$F=\frac{4+1}{(2+1)^2}=\frac59,\qquad I=\frac{2\Gamma\cdot\Gamma}{3\Gamma}\,e=\frac{2}{3}e\Gamma .$$

For a level with one spin state, $a=b=\Gamma$ gives $F=2/4=1/2$ and $I=e\Gamma/2$.

The counting step can be tested by evolving $P_j(N,t)$ directly from an empty level, with $\Gamma=1\ \mathrm{ns^{-1}}$. Between 20 and 40 ns, the increase of the variance divided by the increase of the mean is 0.555556. At $s=0.5$ the logarithm of $\langle e^{sN}\rangle$ grows at $0.383466\ \mathrm{ns^{-1}}$, which agrees with $\lambda_+$ to all printed digits.

**Why faster entry makes the flow noisier**

After each exit the level is empty. The next exit requires a wait for an electron to enter, then a wait for it to leave. These waits are independent and exponentially distributed, with means $1/a$ and $1/b$. An exponential wait has a variance equal to its mean squared, so the time $\tau$ between exits has

$$\bar\tau=\frac1a+\frac1b,\qquad \mathrm{var}(\tau)=\frac1{a^2}+\frac1{b^2}.$$

For many electrons, the time of the $N$th exit fluctuates with variance $N\,\mathrm{var}(\tau)$. A delay $\delta t$ means that about $\delta t/\bar\tau$ fewer electrons are counted by a fixed time. The count variance is then $N\,\mathrm{var}(\tau)/\bar\tau^2$, and

$$F=\frac{\mathrm{var}(\tau)}{\bar\tau^2}=\frac{1/a^2+1/b^2}{(1/a+1/b)^2}.$$

Multiplying numerator and denominator by $a^2b^2$ recovers the earlier formula. For $\Gamma=1\ \mathrm{ns^{-1}}$ the mean is $0.5+1=1.5$ ns and the variance is $0.25+1=1.25\ \mathrm{ns^2}$, so $F=1.25/2.25=5/9$.

The formula can also be written as

$$F=\frac12+\frac12\left(\frac{a-b}{a+b}\right)^2 ,$$

because $(a+b)^2+(a-b)^2=2(a^2+b^2)$. The flow is most regular when the two mean waits are equal. Doubling the entry rate alone shortens one wait and makes them unequal. The current rises from $e\Gamma/2$ to $2e\Gamma/3$, but the longer wait now dominates the timing and the flow is less regular relative to its mean. If one wait is much longer than the other, $F$ tends to 1, the value for independent random events.

**What happens to your parallel channels**

Without charging energy, each spin has its own place on the level. For equal barriers each channel carries $\Gamma/2$ electrons per unit time, and its variance grows at half that rate, $\Gamma/4$. Independent means and variances add:

$$F=\frac{\Gamma/4+\Gamma/4}{\Gamma/2+\Gamma/2}=\frac12,\qquad I=e\Gamma .$$

The empty level fills at rate $2\Gamma$ here too. The doubled entry rate is therefore not sufficient by itself to change $F$. The difference is what follows: without charging energy a second electron may enter before the first has left, whereas with strong charging energy it must wait. It is the doubled entry together with this blocking that gives $5/9$.

The same reasoning explains the order of limits. If the bias is raised until the second electron can also enter, all four occupation states of the level are allowed. Every entry is then open and every exit is one-way, so the rates are those of the uncharged level. A calculation with a charging energy of 2 meV and a bias of 10 mV, with the first-electron level at mid-window, indeed returns $F=0.500000$.

**Unequal barriers and reversed bias**

Let $r=\Gamma_R/\Gamma_L$. In the forward direction $b/a=r/2$. Reversing the bias makes the right lead the source, so $a=2\Gamma_R$, $b=\Gamma_L$ and $b/a=1/(2r)$. With the barriers held fixed, the full rate equation gives:

| $r$ | $F$ forward | $F$ reversed |
|---|---|---|
| 0.5 | 0.6800 | 0.5000 |
| 1 | 0.5556 | 0.5556 |
| 2 | 0.5000 | 0.6800 |
| 5 | 0.5918 | 0.8347 |

The forward minimum is at $r=2$, where the slower bare entry rate is compensated by the two spin choices. For one spin state, reversal merely exchanges $a$ and $b$, and $F$ is unchanged. Within this one-orbital model, a change of $F$ on reversal is thus a sign of the doubling, provided that the barriers themselves do not change with the bias. In a real dot it is not proof: two orbitals that compete for one place and have different barriers can also make $F$ change on reversal. For equal barriers there is no change on reversal. The value $5/9$ alone then does not identify the doubling: a level with one spin state and $\Gamma_L=2\Gamma_R$ also has $F=5/9$ in both directions.

A related case gives the same number. Suppose the level lies so low that it always holds at least one electron, not necessarily the same one, and the bias window contains the energy for adding a second. The newcomer must have the opposite spin, so $a=\Gamma_L$. Either of the two electrons may leave, so $b=2\Gamma_R$. Now the exit is doubled, and for equal barriers $F=(1+4)/9=5/9$ again. The noise at equal barriers does not tell the two situations apart. At unequal barriers, this case gives the same currents and the same $F$ in both bias directions as the first case with $\Gamma_L$ and $\Gamma_R$ exchanged, because $I$ and $F$ are symmetric in $a$ and $b$. The two can be separated only if one knows independently which barrier is the slower.

**Would it survive in a real dot?**

Take rough typical values for a gate-defined GaAs dot: an electron temperature of 0.1 K, a charging energy of 2 meV and an orbital spacing of 1 meV. Let the bias be 1 mV with the level at mid-window, and let both bare rates be $1\ \mathrm{ns^{-1}}$. Gate voltages can change such rates by orders of magnitude, so this last value is a choice.

One electron per nanosecond is $e\Gamma=160.2$ pA. The blocked level therefore carries $\tfrac23\times160.2=106.8$ pA, and it is filled two thirds of the time. The noise density is

$$S=2(1.602\times10^{-19}\,\mathrm C)(106.8\times10^{-12}\,\mathrm A)\tfrac59=1.90\times10^{-29}\ \mathrm{A^2/Hz},$$

or $19.0\ \mathrm{fA^2/Hz}$. This is the noise of the dot's current alone, without that of the amplifier.

The energy conditions are well met. The level is 0.5 meV from each Fermi energy, compared with $k_BT=0.0086$ meV and a level width $\hbar(a+b)=0.0020$ meV. The thermal tail is about $6\times10^{-26}$ and does not visibly shift $F$. Broadening matters more, since a Lorentzian falls off slowly: a fraction $6\times10^{-4}$ of its weight lies beyond each Fermi energy. Putting such tails into the entry and exit rates, including those for a second electron, changes $F$ by about $7\times10^{-4}$. Only the size of this estimate is meaningful, not its positive sign in the output. For a single level without spin, where exact scattering theory is available, broadened rates give a shift of the right size but the wrong sign. In the exact theory, the electrons lost with the tails are far from resonance and are rarely transmitted. Their loss lowers the mean and the variance by nearly equal amounts, so $F$ falls. The broadened rates do not reproduce this. The output also gives $+9\times10^{-5}$ for leakage into the next orbital. That estimate counts only the extra entries. It leaves out returns to the source and interference between the orbitals, so its sign is not reliable either. If both orbitals have the same bare rates, the actual shift can be several times larger, which is still small compared with $0.056$. A next orbital that is coupled much more strongly to the leads can shift $F$ considerably more.

The barriers are the weaker point. If the right rate is 10 % larger than the left, $F$ changes by $-0.013$. That is about a quarter of the difference $5/9-1/2=0.056$ that you want to resolve. Barriers in real dots can be far more unequal than this, and $F$ can then lie anywhere from $1/2$ up towards 1 within the model. You therefore need the two rates separately. The currents in the two bias directions provide them if the barriers stay fixed:

$$I_{\rm f}=\frac{2e\Gamma_L\Gamma_R}{2\Gamma_L+\Gamma_R},\qquad I_{\rm r}=\frac{2e\Gamma_L\Gamma_R}{\Gamma_L+2\Gamma_R}.$$

Their inverses are linear in the unknown times $1/\Gamma_L$ and $1/\Gamma_R$:

$$\frac{e}{I_{\rm f}}=\frac{1}{\Gamma_R}+\frac{1}{2\Gamma_L},\qquad \frac{e}{I_{\rm r}}=\frac{1}{\Gamma_L}+\frac{1}{2\Gamma_R}.$$

Subtract half of the second equation from the first. The $1/\Gamma_L$ terms cancel and $\tfrac34\,(1/\Gamma_R)$ remains, so

$$\frac1{\Gamma_R}=\frac43\left(\frac{e}{I_{\rm f}}-\frac{e}{2I_{\rm r}}\right),$$

and $1/\Gamma_L$ follows by exchanging $I_{\rm f}$ and $I_{\rm r}$. The measured $F$ can then be compared with a prediction that has no free parameter. This inversion assumes the doubling, so the comparison is informative only when $I_{\rm f}\neq I_{\rm r}$. A level with one spin state and $\Gamma_L=2\Gamma$, $\Gamma_R=\Gamma$ gives $I_{\rm f}=I_{\rm r}=2e\Gamma/3$ and $F=5/9$ in both directions, exactly like the blocked spin-degenerate level with equal barriers. It is therefore better to make the barriers unequal on purpose: with fixed barriers, a single level with one spin state cannot give different currents or different $F$ in the two directions.

Two further limits deserve attention. With the level kept at mid-window, the next orbital enters the window when the bias exceeds 2 mV. If it had the same bare rates, an empty dot would have four ways to fill and a filled one still a single way to empty. Then $a=4\Gamma$, $b=\Gamma$ and $F=17/25=0.68$. The measuring frequency must also be low compared with the relaxation rate $a+b$ of the level. At 2 MHz the ratio of angular frequency to $a+b$ is 0.004, so the zero-frequency result is appropriate. For barriers a thousand times slower it would not be.

The numerical output below collects most of the values used here.

## Computed results

```
bare tunnel rate, each barrier: 1.0 1/ns
temperature: 0.1 K, kT = 0.00862 meV
bias: 1.0 mV, level to each Fermi energy: 0.5 meV
charging energy: 2.0 meV
second electron above source Fermi energy: 1.5 meV
orbital spacing: 1.0 meV
level width hbar(a+b): 0.00197 meV
escape rate, empty level, diagonalized: 2.013 1/ns
escape rate, filled level, diagonalized: 1.003 1/ns
probability empty: 0.3333
probability filled: 0.6667
current, blocked level: 106.8 pA
current, one spin state: 80.1 pA
current, two spins, no charging energy: 160.2 pA
Fano factor, blocked level: 0.555556
Fano factor, one spin state: 0.500000
Fano factor, two spins, no charging energy: 0.500000
Fano factor, bias 10 mV admits two electrons: 0.500000
Fano factor with spin flips: 0.555556
Fano factor from count distribution: 0.555556
noise density 2eIF, blocked level: 19.01 fA^2/Hz
mean time between exits: 1.5000 ns
variance of time between exits: 1.2500 ns^2
growth rate at s = 0.5: counted 0.383466, root 0.383466 1/ns
gamma_R/gamma_L = 0.5: F forward 0.6800, reversed 0.5000
gamma_R/gamma_L = 1.0: F forward 0.5556, reversed 0.5556
gamma_R/gamma_L = 2.0: F forward 0.5000, reversed 0.6800
gamma_R/gamma_L = 5.0: F forward 0.5918, reversed 0.8347
lowest forward F: 0.5000 at gamma_R/gamma_L = 2.00
thermal tail exp(-distance/kT): 6.3e-26
Lorentzian tail beyond one Fermi energy: 6.29e-04
shift of F, thermal tails: 0e+00 (rounding level)
shift of F, broadening estimate: +7.1e-04
shift of F, next orbital estimate: +9.3e-05
shift of F, drain rate 10 % larger: -0.0134
measuring frequency: 2.0 MHz
angular frequency/(a+b): 4.2e-03
```
